Quantized transconductance of a four-terminal Josephson junction

Problem

A model Al/InAs junction has four superconducting terminals, a = 0, 1, 2, 3, each joined to a normal region by one spin-degenerate channel. The terminals have an assumed gap Δ = 0.2 meV and phases φ_a, with φ₀ = 0. The unitary scattering matrix s of the normal region is independent of energy and spin, and symmetric by time reversal. It has a random part:

s = √s₀ exp(iηX) √s₀,   s₀ = 1 + 2iW(K − i)⁻¹Wᵀ.

Here X is a random real symmetric 4×4 matrix of spectral norm at most 1, and √s₀ is a symmetric unitary root. The columns of W are (1, 1, 1, 1)/2 and (1, −1, 1, −1)/2, and K = diag(α, −β). The assumed parameters are α = 1, β = 0.25 and η = 0.1.

Terminal 0 is grounded and φ₃ is held at 2π/3. The other terminals are biased at V₁ = 100 nV and V₂ = √2 V₁. The junction follows its ground state adiabatically at zero temperature.

(a) Find the Weyl nodes for η = 0.
(b) Find the magnitude of the Chern number of the (φ₁, φ₂) torus for any draw of X.
(c) Find the magnitudes of the mean currents in terminals 1 and 2 to first order in the voltages.

Solution

(a) Nodes

Andreev reflection multiplies an amplitude by exp(−iχ ± iφ_a), where cos χ = E/Δ. Electrons scatter with s and holes with s*, so a bound state requires

det(1 − exp(−2iχ)M) = 0,   M = sUs*U†,   U = diag(exp(iφ_a)).

The eigenvalues of M form two pairs exp(±iθ_j). The levels are ±E₁ and ±E₂, with E_j = Δ|cos(θ_j/2)| and E₁ ≤ E₂. Hence det(1 + M) = 16E₁²E₂²/Δ⁴.

Near E₁ = 0, the states with the lowest level empty and doubly occupied obey a two-level Hamiltonian d·σ, where σ are the Pauli matrices and |d| = E₁. A node d = 0 imposes three conditions on the n − 1 phases of an n-terminal junction, so without fine tuning it needs n ≥ 4. Time reversal gives H(−φ) = H(φ)* for the Hamiltonian, which pairs the nodes at ±φ.

For η = 0, write det(1 + M) = det(s₀ + Us₀U†)/det s₀ and apply det(1 + PQ) = det(1 + QP):

E₁²E₂²/Δ⁴ = F/N,   F = det K · det(K + Γ†K⁻¹Γ),

where N = (1 + α²)(1 + β²) = 2.125 and Γ = WᵀUW. The diagonal elements of Γ are (A + B)/2 and the off-diagonal ones (A − B)/2, with

A = [1 + exp(iφ₂)]/2,   B = [exp(iφ₁) + exp(iφ₃)]/2.

Expanding, with m = αβ and g = (α − β)/2,

F = |m + AB*|² + g²|A + B|².

F vanishes when B = −A and |A|² = cos²(φ₂/2) = m = 1/4. There are four nodes, modulo 2π:

(φ₁, φ₂, φ₃) = ±(π, −2π/3, π/3) and ±(π/3, −2π/3, π).

At each node the Jacobian of Re(A + B), Im(A + B) and Re(AB*) with respect to the phases has magnitude 0.0938. Since this is nonzero, F grows quadratically in every direction, and E₁ forms a linear cone.

(b) Chern number

For the ground state |0⟩, with ∂_a = ∂/∂φ_a, define the Berry curvature and the Chern number

Ω_ab = −2 Im⟨∂_a0|∂_b0⟩,   C(φ₃) = (1/2π) ∬ Ω₁₂ dφ₁dφ₂.

C is an integer that stays constant while the gap on the torus is open. Time reversal gives C(−φ₃) = −C(φ₃), so C(0) = 0. A linear cone carries Berry flux ±2π and changes C by ±1 as the torus passes it. One node lies between φ₃ = 0 and 2π/3, so |C| = 1 for η = 0.

To include X, first bound the gap. Put

y = cos(φ₂/2) cos[(φ₁ − φ₃)/2],   τ = (φ₂ − φ₁ + φ₃)/2,
L = (m + g²) cos(τ − φ₃) + g² cos τ.

Completing the square gives

F = (y + L)² + m² + g² sin²τ − L².

At φ₃ = 2π/3 the last three terms form a sinusoid in 2τ with mean 0.0741 and amplitude 0.0236, so F ≥ 0.0505. Because E₂ ≤ Δ,

E₁ ≥ Δ√(F/N) ≥ 0.0308 meV.

The ratios E_j/Δ are the singular values of (1 + M)/2. The random factor changes s by at most η in norm, and M by at most 2η. By Weyl's inequality each level moves by at most ηΔ = 0.0200 meV. Thus E₁ ≥ 0.0108 meV on the whole torus as the random part is switched on, and |C| = 1 for every draw.

(c) Currents

With e > 0, the current fed in by terminal a is I_a = (2e/ħ)⟨∂_aH⟩, and dφ_b/dt = 2eV_b/ħ. Let E_g be the ground-state energy. To first order in the voltages, the Schrödinger equation gives a correction |δ⟩, orthogonal to |0⟩, with

(H − E_g)|δ⟩ = iħ Σ_b (dφ_b/dt)(1 − |0⟩⟨0|)|∂_b0⟩.

Differentiating H|0⟩ = E_g|0⟩ gives ⟨0|∂_aH|δ⟩ = −⟨∂_a0|(H − E_g)|δ⟩. Adding the complex conjugate,

I_a = (2e/ħ)∂_aE_g − 2e Σ_b Ω_ab dφ_b/dt.

Since V₂/V₁ is irrational, the phases cover the torus uniformly, and time averages equal torus averages. For a = 1, 2 the first term averages to zero, because E_g is periodic. The mean of Ω₁₂ = −Ω₂₁ is C/2π. The mean currents are therefore

Ī₁ = G₁₂V₂,   Ī₂ = G₂₁V₁,   G₁₂ = −G₂₁ = −(4e²/h)C.

With |C| = 1, |G₁₂| = 1.550 × 10⁻⁴ S, and

|Ī₁| = 1.550 × 10⁻⁴ S × 141.4 nV = 21.9 pA,
|Ī₂| = 1.550 × 10⁻⁴ S × 100 nV = 15.5 pA.

The larger drive quantum, 2eV₂, is 0.026 times the lower bound on E₁. The mean power Ī₁V₁ + Ī₂V₂ is zero, and both currents reverse when φ₃ is set to −2π/3.